# Reducing the Liechtenstein DFT+U Functional to the Dudarev Form: test program

```python
"""
Result under test: for a shell of angular momentum l with collinear spin, the
Liechtenstein DFT+U correction with fully localized double counting becomes
    E = (U/2) * sum_spin Tr(n - n n)            (Dudarev form, U_eff = U)
when F0 = U, all higher Slater integrals are zero, and J = 0.
Symbols: n[a,b] = <c+_a c_b> occupation matrix of one spin; U, J = Coulomb and
exchange parameters (eV); Fk = Slater integrals (eV); tensor[a,b,c,d] = (ab|cd)
= integral of Y_a* Y_b (electron 1) and Y_c* Y_d (electron 2) with the interaction.
The tensor is obtained by quadrature on two spheres, not from selection rules.
"""
import itertools
import math
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import eval_legendre, gammainc, lpmv

rng = np.random.default_rng(7)


def angular_tensors(l, extra=0):
    """Angular Coulomb tensors for k = 0, 2, ..., 2l by double-sphere quadrature."""
    x, wx = np.polynomial.legendre.leggauss(2 * l + 1 + extra)
    n_phi = 4 * l + 1 + extra
    phi = 2 * np.pi * np.arange(n_phi) / n_phi
    X, PHI = [g.ravel() for g in np.meshgrid(x, phi, indexing="ij")]
    weight = np.repeat(wx, n_phi) * 2 * np.pi / n_phi
    harmonics = []
    for m in range(-l, l + 1):
        p = abs(m)
        norm = math.sqrt((2 * l + 1) / (4 * math.pi)
                         * math.factorial(l - p) / math.factorial(l + p))
        y = norm * lpmv(p, l, X) * np.exp(1j * p * PHI)
        harmonics.append(y if m >= 0 else (-1) ** p * y.conj())
    Y = np.array(harmonics)
    dim = 2 * l + 1
    pair = (Y.conj()[:, None, :] * Y[None, :, :] * weight).reshape(dim * dim, -1)
    s = np.sqrt(1 - X**2)
    points = np.array([s * np.cos(PHI), s * np.sin(PHI), X])
    cos_gamma = np.clip(points.T @ points, -1, 1)
    return {k: (pair @ eval_legendre(k, cos_gamma) @ pair.T).reshape((dim,) * 4)
            for k in range(0, 2 * l + 1, 2)}


def interaction_energy(n_up, n_dn, tensor):
    dim = len(n_up)
    direct = tensor.reshape(dim**2, dim**2)
    exchange = tensor.transpose(0, 3, 2, 1).reshape(dim**2, dim**2)
    total = 0.0
    for same, other in ((n_up, n_dn), (n_dn, n_up)):
        a, b = same.ravel(), other.ravel()
        total += 0.5 * (a @ direct @ b + a @ (direct - exchange) @ a)
    assert abs(np.imag(total)) < 1e-8
    return float(np.real(total))


def double_counting(n_up, n_dn, U, J):
    Nu, Nd = np.trace(n_up).real, np.trace(n_dn).real
    N = Nu + Nd
    return U / 2 * N * (N - 1) - J / 2 * (Nu * (Nu - 1) + Nd * (Nd - 1))


def liechtenstein(n_up, n_dn, tensor, U, J):
    return interaction_energy(n_up, n_dn, tensor) - double_counting(n_up, n_dn, U, J)


def dudarev(n_up, n_dn, U_eff):
    return U_eff / 2 * sum(np.trace(n - n @ n).real for n in (n_up, n_dn))


def random_unitary(dim):
    z = rng.normal(size=(dim, dim)) + 1j * rng.normal(size=(dim, dim))
    q, r = np.linalg.qr(z)
    return q * (np.diag(r) / np.abs(np.diag(r)))


def random_occupation(dim):
    u = random_unitary(dim)
    return (u * rng.uniform(0, 1, dim)) @ u.conj().T


# Example inputs: round model values, roughly in the regime of Cu 3d in Cu2O
U, J = 6.0, 1.0
m_values = [-2, -1, 0, 1, 2]
occupation_by_m = {0: 0.88, 1: 0.97, 2: 0.98}
n_ex = np.diag([occupation_by_m[abs(m)] for m in m_values]).astype(complex)

# Energy identity and potential for p, d, f shells with complex full matrices
largest_error = 0.0
for l in (1, 2, 3):
    mono = U * angular_tensors(l)[0]
    dim = 2 * l + 1
    for _ in range(10):
        nu, nd = random_occupation(dim), random_occupation(dim)
        error = abs(liechtenstein(nu, nd, mono, U, 0) - dudarev(nu, nd, U))
        largest_error = max(largest_error, error)
        g = rng.normal(size=(dim, dim)) + 1j * rng.normal(size=(dim, dim))
        dn = (g + g.conj().T) / 2
        h = 0.1  # central difference has no truncation error: energy is quadratic
        slope = (liechtenstein(nu + h * dn, nd, mono, U, 0)
                 - liechtenstein(nu - h * dn, nd, mono, U, 0)) / (2 * h)
        potential = U * (np.eye(dim) / 2 - nu.T)
        assert abs(slope - np.sum(potential * dn).real) < 1e-8
assert largest_error < 1e-9

# d shell: quadrature is converged, and J follows from the orbital average
ang = angular_tensors(2)
finer = angular_tensors(2, extra=4)
assert max(np.abs(ang[k] - finer[k]).max() for k in ang) < 1e-11


def slater_3d(k):
    """Fk (arbitrary energy unit) for radial density r^6 exp(-r)."""
    f = lambda r: (r ** (5 - k) * math.exp(-r) * gammainc(7 + k, r)
                   * math.gamma(7 + k))
    return 2 * quad(f, 0, 120, limit=300)[0] / math.gamma(7) ** 2


bare = {k: slater_3d(k) for k in (0, 2, 4)}
assert min(bare.values()) > 0
ratio = bare[4] / bare[2]
F2 = 14 * J / (1 + ratio)
F4 = ratio * F2
mono = U * ang[0]
full = mono + F2 * ang[2] + F4 * ang[4]
coul = np.einsum("aabb->ab", full).real
exch = np.einsum("abba->ab", full).real
assert abs(coul.mean() - U) < 1e-9
assert abs((coul - exch).sum() / 20 - (U - J)) < 1e-9

# Variance meaning: enumerate all configurations of ten independent spin orbitals
nu, nd = random_occupation(5), random_occupation(5)
f = np.concatenate([np.linalg.eigvalsh(nu), np.linalg.eigvalsh(nd)])
configs = np.array(list(itertools.product((0, 1), repeat=10)))
prob = np.prod(np.where(configs == 1, f, 1 - f), axis=1)
count = configs.sum(axis=1)
assert abs(prob @ (U * count * (count - 1) / 2)
           - interaction_energy(nu, nd, mono)) < 1e-8
variance = prob @ count**2 - (prob @ count) ** 2
assert abs(U / 2 * variance - liechtenstein(nu, nd, mono, U, 0)) < 1e-8

# Dropping one condition breaks the identity
zero_J_tensor = mono + F2 * (ang[2] - ang[4])
assert abs(liechtenstein(nu, nd, zero_J_tensor, U, 0) - dudarev(nu, nd, U)) > 1e-3
extra_J = liechtenstein(nu, nd, mono, U, J) - dudarev(nu, nd, U)
Ns = [np.trace(n).real for n in (nu, nd)]
assert abs(extra_J - J / 2 * sum(N * (N - 1) for N in Ns)) < 1e-8

# Average of the full functional over random unitary mixings of the five orbitals,
# drawn independently for each spin (not spatial rotations of the shell)
samples = []
for _ in range(4000):
    a, b = random_unitary(5), random_unitary(5)
    samples.append(liechtenstein(a @ nu @ a.conj().T, b @ nd @ b.conj().T, full, U, J))
stderr = np.std(samples, ddof=1) / math.sqrt(len(samples))
average_target = dudarev(nu, nd, U - J)
assert stderr < 0.02
assert abs(np.mean(samples) - average_target) < 5 * stderr  # statistical tolerance

# Worked example: monopole-only energy and potentials from the quadrature tensor
E_int = interaction_energy(n_ex, n_ex, mono)
E_dc = double_counting(n_ex, n_ex, U, 0)
E_mono = E_int - E_dc
E_dud = dudarev(n_ex, n_ex, U)
assert abs(E_mono - E_dud) < 1e-8


def orbital_potential(m, tensor, J_dc):
    d = np.zeros((5, 5), complex)
    d[m + 2, m + 2] = 0.1
    return (liechtenstein(n_ex + d, n_ex, tensor, U, J_dc)
            - liechtenstein(n_ex - d, n_ex, tensor, U, J_dc)) / 0.2


v_mono = {m: orbital_potential(m, mono, 0) for m in (0, 1, 2)}
v_full = {m: orbital_potential(m, full, J) for m in (0, 1, 2)}
for m in v_mono:
    assert abs(v_mono[m] - U * (0.5 - occupation_by_m[m])) < 1e-8
E_full = liechtenstein(n_ex, n_ex, full, U, J)
E_mismatch = liechtenstein(n_ex, n_ex, mono, U, J) - E_dud

# Open-shell contrast: two parallel electrons in orbitals of definite m
pair_full, pair_mono = [], []
for i, j in itertools.combinations(range(5), 2):
    occ = np.zeros((5, 5), complex)
    occ[i, i] = occ[j, j] = 1
    empty = np.zeros((5, 5), complex)
    pair_full.append(liechtenstein(occ, empty, full, U, J))
    pair_mono.append(liechtenstein(occ, empty, mono, U, 0))
assert np.max(np.abs(pair_mono)) < 1e-9
assert abs(np.mean(pair_full)) < 1e-9
assert max(pair_full) - min(pair_full) > 0.1

# Projector that captures only part of the occupation
capture = 0.95
E_capture = liechtenstein(capture * n_ex, capture * n_ex, mono, U, 0)

# Relaxation of the m = 0 occupation: d level coupled to an s level above it
sd_gap = 8.0
n0 = occupation_by_m[0]
polarization = 2 * n0 - 1
coupling = sd_gap / 2 * math.sqrt(1 / polarization**2 - 1)


def with_axial_occupation(value):
    n = n_ex.copy()
    n[2, 2] = value
    return n


def total_energy(theta):
    c, s = math.cos(theta), math.sin(theta)
    n = with_axial_occupation(c * c)
    return (2 * (sd_gap * s * s - 2 * coupling * s * c)
            + liechtenstein(n, n, mono, U, 0))


best = minimize_scalar(total_energy, bounds=(0, math.pi / 4), method="bounded",
                       options={"xatol": 1e-10})
n_minimum = math.cos(best.x) ** 2
n_scf = n0
for _ in range(300):
    shift = U * (0.5 - n_scf)
    level_matrix = np.array([[shift, -coupling], [-coupling, sd_gap]])
    n_scf = np.linalg.eigh(level_matrix)[1][0, 0] ** 2
assert abs(n_scf - n_minimum) < 1e-6  # limited by flatness at the minimum
n_relaxed = with_axial_occupation(n_scf)
E_relaxed = liechtenstein(n_relaxed, n_relaxed, mono, U, 0)

# Spin-orbit and thermal sizes, from rough inputs
zeta, gap, temperature = 0.1, 2.0, 300.0
kT = constants.k * temperature / constants.e

print(f"Input U = {U:.2f} eV; J for neglected-effect tests = {J:.2f} eV")
for m in (0, 1, 2):
    print(f"Input occupation per spin, |m|={m}: {occupation_by_m[m]:.2f}")
print(f"Largest identity error, 30 random p,d,f cases = {largest_error:.1e} eV")
print(f"Total d occupation N = {2 * np.trace(n_ex).real:.2f} electrons")
print(f"Sum over spins of Tr(n n) = {2 * np.trace(n_ex @ n_ex).real:.4f}")
print(f"Monopole interaction energy = {E_int:.4f} eV")
print(f"Double counting, J=0 = {E_dc:.4f} eV")
print(f"Liechtenstein correction, monopole, J=0 = {E_mono:.4f} eV")
print(f"Dudarev correction, U_eff=U = {E_dud:.4f} eV")
print(f"Number variance of the d shell = {2 * E_mono / U:.4f}")
for m in (0, 1, 2):
    print(f"Monopole potential, |m|={m}: {v_mono[m]:.3f} eV")
print(f"F4/F2 of single-exponential 3d function = {ratio:.4f}")
print(f"F2 = {F2:.3f} eV; F4 = {F4:.3f} eV (at J above)")
print(f"Full Liechtenstein correction with J = {E_full:.4f} eV")
print(f"Dudarev correction, U_eff=U-J = {dudarev(n_ex, n_ex, U - J):.4f} eV")
for m in (0, 1, 2):
    v_d = (U - J) * (0.5 - occupation_by_m[m])
    print(f"|m|={m} potential: full {v_full[m]:.3f} eV, U-J form {v_d:.3f} eV")
print(f"Error if J stays only in double counting = {E_mismatch:.3f} eV")
print(f"Two parallel d electrons, full: lowest {min(pair_full):.3f} eV")
print(f"Two parallel d electrons, full: highest {max(pair_full):.3f} eV")
print(f"Two parallel d electrons, monopole: max size {np.max(np.abs(pair_mono)):.1e} eV")
print(f"Average over unitary mixings per spin, random case = {np.mean(samples):.4f} eV")
print(f"Its standard error = {stderr:.4f} eV")
print(f"U-J Dudarev value, same random case = {average_target:.4f} eV")
print(f"Projector capture fraction = {capture:.2f}")
print(f"Correction with that projector = {E_capture:.4f} eV")
print(f"Input s-d level separation = {sd_gap:.2f} eV")
print(f"s-d coupling matched to m=0 occupation = {coupling:.3f} eV")
print(f"Relaxed m=0 occupation per spin = {n_scf:.4f}")
print(f"Relaxed m=0 potential = {U * (0.5 - n_scf):.3f} eV")
print(f"Correction at relaxed occupation = {E_relaxed:.4f} eV")
print(f"Input rough 3d spin-orbit constant = {zeta:.1f} eV")
print(f"Spin-orbit splitting of a free d level = {2.5 * zeta:.2f} eV")
print(f"Input rough band gap = {gap:.0f} eV; temperature = {temperature:.0f} K")
print(f"Thermal energy kT = {kT:.4f} eV")
print(f"Thermal factor exp(-gap/2kT) = {math.exp(-gap / (2 * kT)):.1e}")
print("OK")
```

Printed output:

```
Input U = 6.00 eV; J for neglected-effect tests = 1.00 eV
Input occupation per spin, |m|=0: 0.88
Input occupation per spin, |m|=1: 0.97
Input occupation per spin, |m|=2: 0.98
Largest identity error, 30 random p,d,f cases = 9.6e-14 eV
Total d occupation N = 9.56 electrons
Sum over spins of Tr(n n) = 9.1540
Monopole interaction energy = 246.7188 eV
Double counting, J=0 = 245.5008 eV
Liechtenstein correction, monopole, J=0 = 1.2180 eV
Dudarev correction, U_eff=U = 1.2180 eV
Number variance of the d shell = 0.4060
Monopole potential, |m|=0: -2.280 eV
Monopole potential, |m|=1: -2.820 eV
Monopole potential, |m|=2: -2.880 eV
F4/F2 of single-exponential 3d function = 0.6522
F2 = 8.474 eV; F4 = 5.526 eV (at J above)
Full Liechtenstein correction with J = 1.0287 eV
Dudarev correction, U_eff=U-J = 1.0150 eV
|m|=0 potential: full -2.025 eV, U-J form -1.900 eV
|m|=1 potential: full -2.410 eV, U-J form -2.350 eV
|m|=2 potential: full -2.277 eV, U-J form -2.400 eV
Error if J stays only in double counting = 18.068 eV
Two parallel d electrons, full: lowest -0.496 eV
Two parallel d electrons, full: highest 0.827 eV
Two parallel d electrons, monopole: max size 6.2e-15 eV
Average over unitary mixings per spin, random case = 4.6331 eV
Its standard error = 0.0009 eV
U-J Dudarev value, same random case = 4.6343 eV
Projector capture fraction = 0.95
Correction with that projector = 2.4615 eV
Input s-d level separation = 8.00 eV
s-d coupling matched to m=0 occupation = 3.421 eV
Relaxed m=0 occupation per spin = 0.9191
Relaxed m=0 potential = -2.515 eV
Correction at relaxed occupation = 1.0305 eV
Input rough 3d spin-orbit constant = 0.1 eV
Spin-orbit splitting of a free d level = 0.25 eV
Input rough band gap = 2 eV; temperature = 300 K
Thermal energy kT = 0.0259 eV
Thermal factor exp(-gap/2kT) = 1.6e-17
OK
```
